# Copper's necks and the missing exponential umklapp freeze-out

**Question.** In potassium the umklapp part of the electron-phonon resistivity dies out exponentially on cooling. Copper also has one conduction electron per atom. Why does its resistivity show no such freeze-out, and what do the necks of its Fermi surface have to do with it?

**Answer.**

## What has to freeze out

In a clean crystal an electron absorbs a phonon and goes from $\mathbf k$ to $\mathbf k'=\mathbf k+\mathbf q-\mathbf G$. The process is called normal if $\mathbf G=0$ and umklapp otherwise, with electron wavevectors kept in one primitive cell.

If the phonons stay in thermal equilibrium, normal processes pass the electrons' momentum to the lattice. The resistivity then follows a power law at low temperature in both metals, and a frozen umklapp part is hidden under it. The freeze-out governs the total only when the phonons have no other way to lose momentum and drift along with the electrons. This is phonon drag. The comparison is therefore made for full drag.

Consider first a free-electron sphere. With one conduction electron per atom, a bcc metal has two electrons per cube of edge $a$, so $k_F^3=3\pi^2\cdot2/a^3$, and its shortest reciprocal vector is $G=2\pi\sqrt2/a$. Spheres centred on neighbouring reciprocal lattice points are separated by

$$q_{\min}=G-2k_F .$$

An umklapp process must bridge this gap, so it needs a phonon of energy at least $\hbar s q_{\min}$, where $s$ is the sound speed. Such phonons become exponentially rare on cooling.

The electron count does not exempt copper. With one conduction electron per atom, an fcc metal has four electrons per cube, so $k_F=(12\pi^2)^{1/3}/a$ and $G=2\pi\sqrt3/a$. For $a=0.36$ nm the gap is still 2.9 nm$^{-1}$. Free-electron copper would freeze out as well.

The lattice potential removes the gap. It lowers the states near the centre L of the hexagonal zone face below the Fermi level, and the surface bulges through the face as a neck. Since the surface crosses the face continuously, it has points on either side that are as close as one likes. An arbitrarily small $q$ joins them, and folding the outer point back into the zone makes the process umklapp.

That label depends on where the cell boundary is drawn, so it cannot be the whole explanation. What matters is whether a drifting state without dissipation exists.

## Dissipation with drifting phonons

I take one longitudinal branch $\omega=sq$, a constant coupling energy $D$, mass density $\rho_m$, volume $V$, and no impurities. The deviations from equilibrium are

$$f=f_0-\phi_{\mathbf k}\frac{\partial f_0}{\partial\varepsilon},\qquad N=N_0-\chi_{\mathbf q}\frac{\partial N_0}{\partial(\hbar\omega)} ,$$

where $\phi$ has the periodicity of the reciprocal lattice. To first order $f/(1-f)$ is multiplied by $1+\phi/k_BT$ and $N/(1+N)$ by $1+\chi/k_BT$. The ratio of an absorption rate to its inverse is then $1+\Delta/k_BT$, with

$$\Delta=\phi_{\mathbf k}+\chi_{\mathbf q}-\phi_{\mathbf k'} .$$

The net rate is $P\Delta/k_BT$, where $P$ is the equilibrium rate. Each net event dissipates $\Delta$. With two spins the dissipated power is

$$W=\frac{2}{k_BT}\sum_{\mathbf k,\mathbf q}P\,\Delta^2,$$

$$P=\frac{2\pi}{\hbar}\,\frac{D^2\hbar q}{2V\rho_m s}\,f_{\mathbf k}(1-f_{\mathbf k'})N\,\delta(\varepsilon_{\mathbf k'}-\varepsilon_{\mathbf k}-\hbar\omega),$$

with equilibrium $f$ and $N$. Joule heating equals $\rho J^2V$. Writing $I=JV$,

$$\rho=\min_{\phi,\chi}\frac{VW}{I^2},\qquad I=\frac{eV}{4\pi^3\hbar}\,C,\qquad C=\int dS\,\hat v_x\phi .$$

The expression for $I$ is $2e\sum v_x\phi(-\partial f_0/\partial\varepsilon)$ turned into a Fermi-surface integral; the sign of the charge drops out of $I^2$.

The minimum follows from linearity. Let $L$ be the symmetric, non-negative collision operator, $\psi=(\phi,\chi)$, and $L\psi_0=F$ the driven equation. The Schwarz inequality gives $\langle F,\psi\rangle^2=\langle\psi_0,L\psi\rangle^2\le\langle\psi_0,L\psi_0\rangle\langle\psi,L\psi\rangle$, with equality at $\psi=\psi_0$. Hence any trial $\psi$ gives an upper bound on $\rho$. Any further phonon scattering adds a non-negative term to $W$ and cannot lower the minimum, so full drag is the least resistive case.

## Closed surface: an activated bound

If the surface is closed inside the zone, take $\phi=k_x$ and $\chi=q_x$; the overall scale cancels in $\rho$. Then

$$\Delta=k_x+q_x-(k_x+q_x-G_x)=G_x .$$

Normal processes dissipate nothing, and what remains is umklapp. To sum it for the bcc sphere, three integrals are needed.

First, since $f(\varepsilon)[1-f(\varepsilon+w)]=(N+1)[f(\varepsilon)-f(\varepsilon+w)]$ for $w=\hbar\omega$, the energy integral is

$$\int d\varepsilon\,f(\varepsilon)[1-f(\varepsilon+w)]=w(N+1).$$

Second, with $p=|\mathbf q-\mathbf G|$, the electron states that can take part at given $\mathbf q$ lie on a circle, of weight

$$\int d^3k\,\delta(\varepsilon_{\mathbf k}-E_F)\,\delta(\varepsilon_{\mathbf k'}-E_F)=\frac{2\pi k_F^2}{(\hbar v)^2p}.$$

The phonon energy is neglected here against electronic energies. Third, let $c$ be the cosine between $\mathbf q$ and $\mathbf G$. From $p^2=q^2+G^2-2qGc$ we have $dc/p=-dp/(qG)$, and $p$ runs from $G-q$ to $2k_F$:

$$\int\frac{dc}{p}=\frac{q-q_{\min}}{qG}.$$

The twelve shortest vectors give $\sum G_x^2=12G^2/3=4G^2$. Each sum over wavevectors contributes $V/8\pi^3$, so

$$\frac{W}{V}=\frac{2}{k_BT}\,\frac{2\pi}{\hbar}\,\frac{1}{64\pi^6}\,\frac{D^2\hbar^2}{2\rho_m}\,\frac{2\pi k_F^2}{(\hbar v)^2}\,4G^2\,\frac{2\pi}{G}\,Q,$$

$$Q=\int_{q_{\min}}dq\,q^3(q-q_{\min})N(N+1).$$

The numerical factors combine to $1/(2\pi^3)$. With $C=4\pi k_F^3/3$, $(I/V)^2=e^2k_F^6/(9\pi^4\hbar^2)$, and therefore

$$\rho\le\frac{9\pi\hbar D^2G}{2e^2\rho_mv^2k_F^4\,k_BT}\,Q .$$

Define $k_BT_0=\hbar sq_{\min}$ and $x_0=T_0/T$. For $x_0\gg1$, $N(N+1)\to e^{-\hbar sq/k_BT}$. Substituting $q=(k_BT/\hbar s)(x_0+y)$ and integrating over $y$,

$$Q=q_{\min}^3\Big(\frac{k_BT}{\hbar s}\Big)^2e^{-x_0}\Big(1+\frac6{x_0}+\frac{18}{x_0^2}+\frac{24}{x_0^3}\Big).$$

After the factor $1/k_BT$ the bound behaves as $T\,e^{-T_0/T}$.

## Any surface: the small-q formula

At low temperature the thermal wavevector $k_BT/\hbar s$ becomes much smaller than any feature of the surface. Because $s\ll v$, energy conservation makes $\mathbf q$ tangent to the surface. Write $\chi_{\mathbf q}=qX(\hat{\mathbf q})$, so that $\Delta=-q(\hat{\mathbf q}\cdot\nabla\phi-X)$. This holds across a neck too, since $\phi$ is periodic and smooth there.

The delta function leaves an integral over the tangent angle $\psi$:

$$\int d\Omega\,\delta(\hbar vq\,\hat{\mathbf v}\cdot\hat{\mathbf q})=\frac{1}{\hbar vq}\int_0^{2\pi}d\psi .$$

The powers of $q$ are $q^2$ from $d^3q$, $q^{-1}$ from the delta function, $q^2$ from coupling times phonon energy, and $q^2$ from $\Delta^2$, in all $q^5$. Hence

$$\frac WV=\frac{D^2}{32\pi^5\hbar\rho_mk_BT}\,K\int_0^\infty dq\,q^5N(N+1),$$

$$K=\int\frac{dS}{v^2}\int_0^{2\pi}d\psi\,(\hat{\mathbf q}\cdot\nabla\phi-X)^2 .$$

With $x=\hbar sq/k_BT$, $N(N+1)=-dN/dx$. Integration by parts gives $\int x^5N(N+1)dx=5\int x^4N\,dx=5!\,\zeta(5)\approx124.4$. Dividing by $(I/V)^2=e^2C^2/(16\pi^6\hbar^2)$,

$$\rho=\frac{\pi\hbar D^2\,5!\,\zeta(5)\,(k_BT)^5}{2e^2\rho_m(\hbar s)^6}\;\min\frac{K}{C^2}.$$

A small energy dependence of $\phi$ within the thermal layer does not change this order. Its contribution to $\Delta$ is the same for $\mathbf q$ and $-\mathbf q$, while the term in $K$ is odd, so the cross term cancels and only a positive cost is left.

The sphere gives two limits. With equilibrium phonons, $X=0$ and $\phi=k_x$. The tangent-angle integral of $\hat q_x^2$ is $\pi(1-\hat v_x^2)$, whose average over the sphere is $2\pi/3$. Thus $K=8\pi^2k_F^2/(3v^2)$ and $K/C^2=3/(2v^2k_F^4)$: a finite $T^5$ resistivity. With full drag, $X=\hat q_x$ makes $K=0$. The $T^5$ term vanishes and the activated bound takes over.

## Why a necked surface cannot drift freely

Suppose $K=0$ on a surface joined through necks. Then $X(\hat{\mathbf q})=\hat{\mathbf q}\cdot\nabla\phi$ for every tangent direction at every point, so $\chi(\mathbf q)$ is linear on each tangent plane.

Every plane through the origin is parallel to some tangent plane. To see this, identify opposite zone faces. The eight half-necks become four handles, and the Gauss-Bonnet theorem gives a total curvature $2\pi(2-2\cdot4)=-12\pi$. Total curvature is $4\pi$ times the net number of times the normal covers the sphere of directions. That number is $-3$. Since it is not zero, no direction is missed.

Any two vectors $\mathbf q_1,\mathbf q_2$ lie in a common plane, so $\chi$ is additive and $\chi=\mathbf q\cdot\mathbf u$ for one fixed $\mathbf u$. Then $\phi-\mathbf k\cdot\mathbf u$ has no gradient along the surface and is constant on it.

Now follow the surface through a neck from $\mathbf k$ to the equivalent point $\mathbf k+\mathbf G$. Periodicity requires $\phi$ to return to its value, yet $\mathbf k\cdot\mathbf u$ has changed by $\mathbf G\cdot\mathbf u$. So $\mathbf G\cdot\mathbf u=0$ for every neck. The neck directions span space, hence $\mathbf u=0$, and the remaining constant $\phi$ carries no current.

On a closed surface no such path exists, and the drift survives. This is the invariant content of the statement about small wavevectors: small steps carry an electron along the surface into the next zone, so its crystal momentum is not conserved even when the phonons return all they receive.

The argument excludes a current-carrying state with $K=0$. It does not prove that $K/C^2$ cannot be made as small as one likes. The evidence for that is numerical: the computed minimum levels off as the trial functions are enriched.

## The numbers

**Closed model.** Take a bcc sphere with round values in the rough regime of potassium: $a=0.53$ nm, $s=2$ km/s, $D=1.5$ eV, $\rho_m=900$ kg/m³. Then $k_F=7.354$ nm$^{-1}$, $G=16.766$ nm$^{-1}$, $q_{\min}=2.06$ nm$^{-1}$ and $T_0=\hbar sq_{\min}/k_B=31.4$ K.

From 2 K to 1 K the activated bound falls by

$$2\,e^{31.42/2}\times\frac{1.461}{1.210}\approx1.6\times10^7,$$

where the fraction is the ratio of the brackets in $Q$. A $T^5$ law falls by 32. In µΩ cm:

| $T$ | normal part, no drag | umklapp bound |
|---|---|---|
| 1 K | $2.1\times10^{-8}$ | $2.2\times10^{-16}$ |
| 2 K | $6.6\times10^{-7}$ | $3.5\times10^{-9}$ |
| 4 K | $2.1\times10^{-5}$ | $2.6\times10^{-5}$ |

At 4 K the umklapp bound is still as large as the normal part. The freeze-out is a matter of the last few kelvin.

**Necked model.** Take the fcc band

$$\varepsilon=-4t\Big(\cos\tfrac{k_xa}2\cos\tfrac{k_ya}2+\cos\tfrac{k_ya}2\cos\tfrac{k_za}2+\cos\tfrac{k_za}2\cos\tfrac{k_xa}2\Big)$$

with $a=0.36$ nm, $t=1$ eV, $s=4$ km/s, $D=5$ eV and $\rho_m=9000$ kg/m³, roughly the regime of copper. At L the energy is zero. One electron per atom puts the Fermi level 0.92 eV higher, which opens necks of radius 3.9 nm$^{-1}$. With half an electron per atom the same band has a closed surface, 7.4 nm$^{-1}$ from its nearest copy. In this comparison the band and the coupling are held fixed and the filling changes.

I minimised $K/C^2$ numerically. The function $\phi$ was expanded in periodic lattice harmonics and $X$ in odd polynomials of $\hat{\mathbf q}$, with Gauss quadrature over the surface. The ratio of the resistivity with full drag to that with equilibrium phonons is:

| harmonics | closed | necked |
|---|---|---|
| 11 | $3.0\times10^{-3}$ | 0.865 |
| 29 | $8.4\times10^{-5}$ | 0.860 |
| 71 | $5.8\times10^{-7}$ | 0.856 |

For the closed surface the ratio heads to zero as the periodic functions imitate $k_x$ better. For the necked one it changes little and stays near 0.86. The last enlargement of the electron basis moved the drag resistivity by 0.5 %, and enlarging the phonon basis moved it by 0.7 %. Each drag value is an upper bound, and sharper structure in $X$ could lower the ratio further. Within these trial functions, drag removes roughly a seventh of the $T^5$ resistivity.

In the largest basis the drag resistivity is $5.6\times10^{-11}$ µΩ cm at 1 K. At 4 K it is $4^5=1024$ times larger, $5.7\times10^{-8}$ µΩ cm. To check the power law, I also evaluated the dissipation with finite $q$ and end points placed on the true surface, using a smaller basis. The exponent between 1 K and 2 K came out as 5.001.

The derivation assumes phonon wavevectors small against the neck. At 4 K a phonon of energy $5k_BT$ has a wavelength of 9.6 nm, so $q=2\pi/9.6=0.65$ nm$^{-1}$, a sixth of the neck radius. For much thinner necks this assumption is met only at lower temperatures.

## Beside real metals and real lines

These are models, not predictions for the two metals. The model neck is 0.29 of the free-electron radius, wider than copper's, which is roughly 0.2. Impurities, left out here, dominate the resistivity of ordinary samples at a few kelvin. Within the phonon part, a large omission is the slower transverse branches. Since $\rho\propto s^{-6}$, a branch at 2.3 km/s with the same coupling would contribute $(4/2.3)^6\approx28$ times as much. In the closed model, halving the sound speed halves $T_0$ to 16 K.

An interconnect breaks the assumption of a clean bulk crystal far more strongly. For a constant mean free path $\lambda$, cubic symmetry gives $\sigma=e^2\lambda S_F/(12\pi^3\hbar)$, with $S_F$ the Fermi-surface area. Setting $\lambda=20$ nm, as in a line of about that width with diffuse walls, gives 3.5 µΩ cm in the necked model. This is about $6\times10^7$ times its phonon resistivity at 4 K, so neither law would be visible in the total. The thermal phonon wavelength is then also half the line width, and the walls take momentum from the phonons, which spoils full drag.

At 300 K the distinction has gone for another reason: $e^{-T_0/T}=0.90$ in the closed model, so umklapp processes are no longer frozen. The necks themselves remain well defined, since $k_BT=0.026$ eV is small beside the 0.92 eV by which the Fermi level exceeds the energy at L.
